# Aggregation with Constant Merging Rate and Steady Monomer Input: a numerical check

```python
"""Aggregation with a constant merging rate and steady input of monomers.

Result under test: with input F (per area and time) and merging constant K
(each unordered pair of clusters merges once), starting from an empty surface,
  N(t) = Ninf tanh(tau),  Ninf = sqrt(2F/K),  tau = t sqrt(F K / 2),
  n_s -> Ninf C(2s,s)/((2s-1) 4^s) ~ Ninf s^(-3/2) / (2 sqrt(pi)),
the power law holding for 1 << s << tau^2.
n_s: density of clusters made of s monomers; N: density of all clusters.
The example uses cm and s; a monomer is one preformed cluster.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.special import gammaln

rng = np.random.default_rng(12345)


def evolve(F, K, mobility, t_end, steps):
    """RK4 for the full rate equations, pair rate K (m_i + m_j)/2.
    The total density is summed from n_s, not taken from a closed equation."""
    size = len(mobility)
    length = 2 * size
    n = np.zeros(size)
    dt = t_end / steps
    history = [0.0]

    def rate(n):
        moving = mobility * n
        pairs = np.fft.irfft(np.fft.rfft(n, length)
                             * np.fft.rfft(moving, length), length)
        change = -0.5 * K * (mobility * n.sum() + moving.sum()) * n
        change[1:] += 0.5 * K * pairs[:size - 1]
        change[0] += F
        return change

    for _ in range(steps):
        k1 = rate(n)
        k2 = rate(n + 0.5 * dt * k1)
        k3 = rate(n + 0.5 * dt * k2)
        k4 = rate(n + dt * k3)
        n = n + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        history.append(n.sum())
    return n, np.array(history)


def steady_fraction(s):
    """n_s / Ninf in the long-time limit at fixed s."""
    s = np.asarray(s, float)
    return np.exp(gammaln(2*s + 1) - 2*gammaln(s + 1)
                  - s*np.log(4.0)) / (2*s - 1)


def finite_time_fraction(s, tau):
    """n_s(t) / Ninf as a sum over the poles of tanh (used for s >= 5)."""
    a2 = ((np.arange(4000) + 0.5) * np.pi)**2
    s = np.asarray(s, float)[:, None]
    terms = a2 * np.exp(-(s + 1) * np.log1p(a2 / tau**2))
    return 2 / tau**3 * terms.sum(axis=1)


def hump_ratio(u):
    """n_s(t) over the pure power law, at u = s/tau^2, for large s."""
    m = np.arange(1, 40)
    return 1 + 2*np.sum((-1.0)**m * (1 - 2*m**2/u) * np.exp(-m**2/u))


def self_consistent(D, F, d):
    """Density and K when K = 4 pi D / ln(L/d), L = 1/sqrt(pi N)."""
    N = 1e8
    for _ in range(100):
        K = 4*np.pi*D / np.log(1/np.sqrt(np.pi*N)/d)
        N = np.sqrt(2*F/K)
    return N, K


def random_merging(target, tau_end, tau_start):
    """Well-mixed random merging; time unit is that of tau.
    Input rate = target, each pair merges at rate 2/target."""
    sizes, time, weight = [], 0.0, 0.0
    total, singles, doubles = 0.0, 0.0, 0.0
    ones = twos = 0
    while time < tau_end:
        count = len(sizes)
        merge = count * (count - 1) / target
        wait = 1 / (target + merge)
        if time > tau_start:
            weight += wait
            total += wait * count
            singles += wait * ones
            doubles += wait * twos
        time += wait
        if rng.random() * (target + merge) < target:
            sizes.append(1)
            ones += 1
        else:
            i = int(rng.random() * count)
            sizes[i], sizes[-1] = sizes[-1], sizes[i]
            first = sizes.pop()
            j = int(rng.random() * (count - 1))
            second = sizes[j]
            ones -= (first == 1) + (second == 1)
            twos -= (first == 2) + (second == 2)
            sizes[j] = first + second
            twos += (sizes[j] == 2)
    return total/weight/target, singles/total, doubles/total


def lattice_walkers(ratio, side=300, tau_end=25, tau_start=5):
    """Walkers on a square lattice merge on meeting. Each moves with
    probability 1/2 per step. The flux is set so that L/R equals ratio, where
    R is the effective contact radius from the lattice potential kernel."""
    q = 2*np.pi*(np.arange(256) + 0.5)/256
    c = 0.5*(np.cos(q)[:, None] + np.cos(q)[None, :])
    lazy = np.mean(1/(3 + c))
    radius = np.exp(-np.euler_gamma - np.pi*lazy/2)/np.sqrt(8)
    D = 1/8
    N = 1/(np.pi*(radius*ratio)**2)
    K = 4*np.pi*D/np.log(ratio)
    F = 0.5*K*N**2
    unit = 1/np.sqrt(F*K/2)
    steps, start = int(tau_end*unit), int(tau_start*unit)
    arrivals = rng.poisson(F*side**2, steps)
    dx = np.array([1, -1, 0, 0, 0, 0, 0, 0])
    dy = np.array([0, 0, 1, -1, 0, 0, 0, 0])
    x = np.zeros(0, int)
    y = np.zeros(0, int)
    mass = np.zeros(0)
    counts, singles = [], []
    for step in range(steps):
        move = rng.integers(0, 8, len(x))
        x = (x + dx[move]) % side
        y = (y + dy[move]) % side
        new = arrivals[step]
        if new:
            x = np.concatenate([x, rng.integers(0, side, new)])
            y = np.concatenate([y, rng.integers(0, side, new)])
            mass = np.concatenate([mass, np.ones(new)])
        site = x*side + y
        ordered = np.sort(site)
        if np.any(ordered[1:] == ordered[:-1]):
            site, where = np.unique(site, return_inverse=True)
            mass = np.bincount(where, weights=mass)
            x, y = site // side, site % side
        if step >= start and step % 20 == 0:
            counts.append(len(x))
            singles.append(np.count_nonzero(mass == 1))
    assert abs(mass.sum() - arrivals.sum()) < 1e-6
    return np.mean(counts)/(N*side**2), np.sum(singles)/np.sum(counts)


# ---- example inputs (rough typical values) ----
diameter = 5e-7       # cm
D = 1e-8              # cm^2/s
F = 1e9               # 1/(cm^2 s)
T = 300.0             # K
t = 5.0               # s
barrier = 0.7         # eV
traps = 1e6           # 1/cm^2, assumed

Ninf, K = self_consistent(D, F, diameter)
L = 1/np.sqrt(np.pi*Ninf)
tau = t*np.sqrt(F*K/2)
cutoff = 4*tau**2/np.pi**2
size_max, steps = 4096, 1000
s = np.arange(1, size_max + 1)
n, history = evolve(F, K, np.ones(size_max), t, steps)

# ---- rate equations against the derived laws ----
tau_grid = np.linspace(0, tau, steps + 1)
err_total = np.max(np.abs(history/Ninf - np.tanh(tau_grid)))
assert err_total < 1e-5
err_steady = np.max(np.abs(n[:10]/Ninf/steady_fraction(s[:10]) - 1))
assert err_steady < 1e-5
window = s[4:1000]
err_finite = np.max(np.abs(n[4:1000]/Ninf
                           / finite_time_fraction(window, tau) - 1))
assert err_finite < 1e-4
mass = np.sum(s*n)
second = np.sum(s.astype(float)**2*n)
assert abs(mass/(F*t) - 1) < 1e-6
assert abs(second/mass/(1 + 2*tau**2/3) - 1) < 1e-5
power = Ninf/(2*np.sqrt(np.pi))*s**-1.5
assert abs(n[19]/power[19] - (1 + 3/(8*20))) < 1e-3
s_hump = int(round(0.5*tau**2))
hump_numeric = n[s_hump - 1]/power[s_hump - 1]
hump_formula = hump_ratio(s_hump/tau**2)
assert abs(hump_numeric/hump_formula - 1) < 0.02   # corrections of order 1/s
tail = -np.log(n[1199]/n[999])/200
assert abs(tail*cutoff - 1) < 0.01                 # finite tau correction

# other input and merging rates: the square-root law itself
for F2, K2 in ((0.7, 3.1), (2.8, 3.1), (0.7, 12.4)):
    t2 = 6/np.sqrt(F2*K2/2)
    n2, _ = evolve(F2, K2, np.ones(512), t2, 400)
    assert abs(n2.sum()/np.sqrt(2*F2/K2) - np.tanh(6)) < 1e-5

# random merging of individual clusters: pair counting
mc_total, mc_one, mc_two = random_merging(1000, 60, 10)
assert abs(mc_total - 1) < 0.02
assert abs(mc_one - 0.5) < 0.015
assert abs(mc_two - 0.125) < 0.01

# diffusing walkers: spatial correlations at the example's logarithm
walk_total, walk_one = lattice_walkers(L/diameter)
assert 0.7 < walk_total < 1.3   # logarithm known only up to a constant

# ---- neglected effects ----
def slope(dist):
    return np.log(dist[29]/dist[9])/np.log(3)

n_compact, _ = evolve(F, K, s**(-2/3), t, steps)
n_branched, _ = evolve(F, K, 1.0/s, t, steps)
n_frozen, _ = evolve(F, K, (s == 1).astype(float), t, steps)
for dist in (n_compact, n_branched, n_frozen):
    assert abs(np.sum(s*dist)/(F*t) - 1) < 1e-6
log0 = np.log(L/diameter)
log_compact = np.log(L/(diameter*cutoff**(1/3)))
log_branched = np.log(L/(diameter*cutoff**(1/1.7)))
landing = np.sum(n*np.pi*(diameter/2)**2*(s**(1/3) + 1)**2)
trapped = 1 - np.exp(-0.5*K*traps*t)
D_hot = D*np.exp(-barrier*charge/k_boltzmann*(1/(T + 10) - 1/T))
N_hot, _ = self_consistent(D_hot, F, diameter)

# ---- printed numbers ----
print(f"monomer diameter d = {diameter*1e7:.1f} nm")
print(f"diffusivity D = {D:.1e} cm2/s at T = {T:.0f} K")
print(f"input F = {F:.1e} cm-2 s-1, time t = {t:.1f} s")
print(f"outer radius L = {L*1e7:.1f} nm, ln(L/d) = {log0:.3f}")
print(f"merging constant K = {K:.4e} cm2/s")
print(f"plateau density Ninf = {Ninf:.4e} cm-2 = {Ninf*1e-8:.3f} um-2")
print(f"time unit 1/sqrt(FK/2) = {t/tau:.4f} s, tau = {tau:.3f}")
print(f"deposited monomers F t = {F*t:.2e} cm-2")
print(f"cluster density at t, integrated = {n.sum():.4e} cm-2")
print(f"number-mean size = {mass/n.sum():.2f} monomers")
print(f"mass-weighted mean size = {second/mass:.1f} monomers")
print(f"cutoff size s_c = {cutoff:.1f}, tau^2 = {tau**2:.1f}")
print("s, n_s integrated (cm-2), steady form (cm-2), power law (cm-2)")
for i in (1, 2, 3, 10, 30, 100, 300, 1000):
    print(f"{i:5d} {n[i-1]:.4e} {Ninf*steady_fraction(i):.4e} "
          f"{power[i-1]:.4e}")
print(f"log slope between s=10 and 30 = {slope(n):.4f}")
print(f"on the hump, below its top, at s = {s_hump}: n_s/power law = {hump_numeric:.4f}")
print(f"hump from large-size formula = {hump_formula:.4f}")
print(f"tail decay rate times s_c = {tail*cutoff:.5f}")
print(f"largest error of N/Ninf against tanh = {err_total:.1e}")
print(f"largest relative error, steady n_s, s<=10 = {err_steady:.1e}")
print(f"largest relative error, n_s(t), s=5..1000 = {err_finite:.1e}")
print(f"random merging: N/Ninf = {mc_total:.4f}")
print(f"random merging: n1/N = {mc_one:.4f}, n2/N = {mc_two:.4f}")
print(f"lattice walkers: N/Ninf = {walk_total:.3f}, n1/N = {walk_one:.3f}")
print("neglected effects:")
print(f"mobility s^(-2/3): N/Ninf = {n_compact.sum()/Ninf:.3f}, "
      f"slope = {slope(n_compact):.3f}")
print(f"mobility s^(-1): N/Ninf = {n_branched.sum()/Ninf:.3f}, "
      f"slope = {slope(n_branched):.3f}")
print(f"only monomers move: N/Ninf = {n_frozen.sum()/Ninf:.3f}")
print(f"K factor from contact size at s_c, compact = {log0/log_compact:.3f}")
print(f"K factor from contact size at s_c, branched = "
      f"{log0/log_branched:.3f}")
print(f"fraction of input landing on clusters = {landing:.2e}")
print(f"assumed trap density = {traps:.1e} cm-2")
print(f"trapping probability during t, overestimated by using ln(L/d) of the cluster spacing = {trapped:.4f}")
print(f"barrier = {barrier:.2f} eV; 10 K warmer: D factor = {D_hot/D:.3f}")
print(f"10 K warmer: Ninf factor = {N_hot/Ninf:.3f}")
print("all good")
```

Printed output:

```
monomer diameter d = 5.0 nm
diffusivity D = 1.0e-08 cm2/s at T = 300 K
input F = 1.0e+09 cm-2 s-1, time t = 5.0 s
outer radius L = 349.9 nm, ln(L/d) = 4.248
merging constant K = 2.9581e-08 cm2/s
plateau density Ninf = 2.6002e+08 cm-2 = 2.600 um-2
time unit 1/sqrt(FK/2) = 0.2600 s, tau = 19.229
deposited monomers F t = 5.00e+09 cm-2
cluster density at t, integrated = 2.6002e+08 cm-2
number-mean size = 19.23 monomers
mass-weighted mean size = 247.5 monomers
cutoff size s_c = 149.9, tau^2 = 369.8
s, n_s integrated (cm-2), steady form (cm-2), power law (cm-2)
    1 1.3001e+08 1.3001e+08 7.3351e+07
    2 3.2503e+07 3.2503e+07 2.5933e+07
    3 1.6251e+07 1.6251e+07 1.4116e+07
   10 2.4113e+06 2.4113e+06 2.3196e+06
   30 4.5235e+05 4.5208e+05 4.4640e+05
  100 9.6680e+04 7.3627e+04 7.3351e+04
  300 2.4377e+04 1.4134e+04 1.4116e+04
 1000 2.3179e+02 2.3204e+03 2.3196e+03
log slope between s=10 and 30 = -1.5233
on the hump, below its top, at s = 185: n_s/power law = 1.7979
hump from large-size formula = 1.8023
tail decay rate times s_c = 0.99668
largest error of N/Ninf against tanh = 2.0e-09
largest relative error, steady n_s, s<=10 = 2.0e-08
largest relative error, n_s(t), s=5..1000 = 1.3e-11
random merging: N/Ninf = 0.9990
random merging: n1/N = 0.4998, n2/N = 0.1239
lattice walkers: N/Ninf = 1.028, n1/N = 0.466
neglected effects:
mobility s^(-2/3): N/Ninf = 1.378, slope = -0.672
mobility s^(-1): N/Ninf = 1.573, slope = -0.581
only monomers move: N/Ninf = 3.332
K factor from contact size at s_c, compact = 1.648
K factor from contact size at s_c, branched = 3.265
fraction of input landing on clusters = 4.56e-04
assumed trap density = 1.0e+06 cm-2
trapping probability during t, overestimated by using ln(L/d) of the cluster spacing = 0.0713
barrier = 0.70 eV; 10 K warmer: D factor = 2.395
10 K warmer: Ninf factor = 0.662
all good
```
